# Carrier screening of valley-dependent electron-phonon vertices in a doped two-valley semiconductor: test program

```python
"""
Result under test: carriers in several valley classes, coupled by one common
long-range interaction v(q), screen only the density-of-states-weighted mean
of the bare phonon vertices:
    g_v = (D_v - Dbar) + Dbar/eps,  Dbar = sum N_v D_v / N,  eps = 1 + v N.
D_v: bare vertex (band-edge shift per displacement), g_v: screened vertex,
N_v: density of states of class v, N: their sum.
Part 1 tests the screened mean on a microscopic chain with two valleys in one
band; its on-site potential shifts both valleys equally, so the difference of
the vertices is unscreened there by construction.
Part 2 tests the 2D response functions and gives an example in the regime of
electron-doped monolayer MoS2 (rough parameters, model bare vertices).
Units in part 2: eV, nm.  In part 1 energies are in units of a model hopping.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, erf


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


def screened(D, weights, v):
    """Derived formula: remove the weighted mean, add it back divided by eps."""
    mean = np.dot(weights, D) / np.sum(weights)
    return D - mean + mean / (1 + v * np.sum(weights))


# ---------- Part 1: self-consistent chain, valleys at k = 0 and k = pi ------
L, t1, t2, mu_c, T_c = 600, 0.05, 0.5, -0.8, 0.03
site_mod, bond_mod, U, u = 1.0, 0.5, 40.0, 3e-4
q_c = 2 * np.pi / L
j = np.arange(L)
H0 = np.zeros((L, L))
for step, hop in ((1, t1), (2, t2)):
    H0[j, (j + step) % L] -= hop
    H0[(j + step) % L, j] -= hop


def hamiltonian(disp, phi):
    H = H0.copy()
    H[j, j] += (site_mod * disp + phi) * np.cos(q_c * j)
    bond = bond_mod * disp * np.cos(q_c * (j + 0.5))
    H[j, (j + 1) % L] += bond
    H[(j + 1) % L, j] += bond
    return H


def density_wave(disp, phi):
    e, psi = np.linalg.eigh(hamiltonian(disp, phi))
    n = (psi**2) @ expit((mu_c - e) / T_c)
    return 2 / L * np.dot(n, np.cos(q_c * j))


def grand_potential(H):
    e = np.linalg.eigvalsh(H)
    return -T_c * np.sum(np.logaddexp(0, (mu_c - e) / T_c))


phi_sc = brentq(lambda p: p - U * density_wave(u, p), -3 * u, 3 * u, xtol=1e-9)
dH = hamiltonian(u, phi_sc) - H0
g_chain = []
for k0 in (0.0, np.pi):
    ket, bra = np.exp(1j * k0 * j), np.exp(-1j * (k0 + q_c) * j)
    g_chain.append(2 * np.real(bra @ dH @ ket) / L / u)
g_chain = np.array(g_chain)
# Prediction from the unperturbed band only
k = 2 * np.pi * j / L
f = expit((mu_c + 2 * t1 * np.cos(k) + 2 * t2 * np.cos(2 * k)) / T_c)
w = f * (1 - f) / T_c / L
D_k = site_mod + 2 * bond_mod * np.cos(k)
N_chain = np.array([w[np.cos(k) > 0].sum(), w[np.cos(k) <= 0].sum()])
D_edge = np.array([site_mod + 2 * bond_mod, site_mod - 2 * bond_mod])
eps_c = 1 + U * w.sum()
mean_c = np.dot(w, D_k) / w.sum()
g_fermi = D_edge - (1 - 1 / eps_c) * mean_c
g_edge = screened(D_edge, N_chain, U)
assert np.allclose(g_chain, g_fermi, atol=0.01)
# band-edge vertices neglect the variation of D inside each valley
assert np.allclose(g_chain, g_edge, atol=0.05)
dOmega = (grand_potential(hamiltonian(u, phi_sc)) - grand_potential(H0)
          - L * phi_sc**2 / (4 * U))
stiff_num = -4 * dOmega / (L * u**2)
stiff_formula = np.dot(w, D_k**2) - (1 - 1 / eps_c) * mean_c**2 * w.sum()
assert abs(stiff_num / stiff_formula - 1) < 0.01

print("-- chain test (hopping units, vertices per unit displacement)")
show("bare vertex, valley 0", D_edge[0], "(model)")
show("bare vertex, valley pi", D_edge[1], "(model)")
show("DOS share of valley 0", N_chain[0] / N_chain.sum(), "(fraction)")
show("chain dielectric function", eps_c, "(dimensionless)")
print(f"screened vertices, diagonalization: {g_chain[0]:.4f}, {g_chain[1]:.4f}")
print(f"same, formula with Fermi-averaged D: {g_fermi[0]:.4f}, {g_fermi[1]:.4f}")
print(f"same, formula with band-edge D: {g_edge[0]:.4f}, {g_edge[1]:.4f}")
print(f"stiffness reduction, energy / formula with k-dependent D: {stiff_num:.4f} / {stiff_formula:.4f}")

# ---------- Part 2: example, class order is (K, Q) ---------------------------
h2 = sc.hbar**2 / sc.m_e / sc.e * 1e18          # hbar^2/m0 in eV nm^2
coul = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0 in eV nm
kB = sc.k / sc.e
mass = np.array([0.50, 0.70])
flavours = np.array([4, 6])     # K: 2 valleys x 2 spins; Q: 6, lower spin only
offset, spin_split = 0.10, 0.07
density = 1.0                   # nm^-2, equal to 1e14 cm^-2
D = np.array([50.0, 20.0])      # eV/nm, model values
kappa, r0, q, w_ph = 4.0, 4.0, 1.0, 0.050
T_low = 10.0


def v2d(qq):
    return coul / (2 * qq * (kappa + r0 * qq))


N = flavours * mass / (2 * np.pi * h2)
E_F = (density + N[1] * offset) / N.sum()
depth = np.array([E_F, E_F - offset])
assert 0 < depth[1] < spin_split
n = N * depth
k_F = np.sqrt(2 * mass * depth / h2)
v_F = h2 * k_F / mass
eps = 1 + v2d(q) * N.sum()
Dbar = np.dot(N, D) / N.sum()
g = screened(D, N, v2d(q))
g_limit = np.array([N[1], -N[0]]) / N.sum() * (D[0] - D[1])
g_solve = np.linalg.solve(np.eye(2) + v2d(q) * np.outer(np.ones(2), N), D)
assert np.allclose(g, g_solve, rtol=1e-10)
assert np.allclose(screened(D, N, 1e9), g_limit, atol=1e-6)


def response_ratio(qq, nu, kT, m, mu, points=1000):
    """Pi(q, i nu) over the zero-temperature DOS, by momentum quadrature."""
    kmax = np.sqrt(2 * m * (max(mu, 0) + 30 * kT) / h2) + qq / 2
    dk = kmax / points
    grid = (np.arange(points) + 0.5) * dk
    kx, ky = grid[:, None], grid[None, :]
    e_minus = h2 * ((kx - qq / 2)**2 + ky**2) / (2 * m)
    e_plus = h2 * ((kx + qq / 2)**2 + ky**2) / (2 * m)
    gap = h2 * kx * qq / m
    diff = expit((mu - e_minus) / kT) - expit((mu - e_plus) / kT)
    total = 4 * np.sum(diff * gap / (gap**2 + nu**2)) * dk**2 / (2 * np.pi)**2
    return total / (m / (2 * np.pi * h2))


def small_q_ratio(qq, nu):
    return 1 - nu / np.sqrt(nu**2 + (v_F * qq)**2)


kT = kB * T_low
static = np.array([response_ratio(q, 0, kT, mass[i], depth[i]) for i in (0, 1)])
assert np.allclose(static, 1, atol=2e-3)
q_big = 2.5
beyond = response_ratio(q_big, 0, kT, mass[1], depth[1])
beyond_formula = 1 - np.sqrt(1 - (2 * k_F[1] / q_big)**2)
assert abs(beyond - beyond_formula) < 3e-3
for i in (0, 1):
    nu_t = v_F[i] * 0.05
    assert abs(response_ratio(0.05, nu_t, kT, mass[i], depth[i])
               - small_q_ratio(0.05, nu_t)[i]) < 5e-3

# finite frequency, and bounds from giving all Q valleys one principal-axis mass
# (the real valleys have three orientations, so their response lies in between)
dyn = np.array([response_ratio(q, w_ph, kT, mass[i], depth[i]) for i in (0, 1)])
g_dyn = screened(D, N * dyn, v2d(q))
m_light = 0.55
m_heavy = mass[1]**2 / m_light
g_axis = []
for m_axis in (m_light, m_heavy):
    r_axis = response_ratio(q, w_ph, kT, m_axis, depth[1])
    g_axis.append(screened(D, N * np.array([dyn[0], r_axis]), v2d(q)))
# wavevector at which the 2D plasma energy equals the phonon energy
drude = h2 * n / mass
q_pl = 2 * kappa * w_ph**2 / (coul * drude.sum())
assert abs(v2d(q_pl) * np.dot(N, small_q_ratio(q_pl, w_ph)) - 1) < 0.03
fast = N * small_q_ratio(q_pl / 100, w_ph)
assert np.allclose(fast / fast.sum(), drude / drude.sum(), rtol=0.01)
assert np.allclose(screened(D, fast, v2d(q_pl / 100)), D, rtol=0.03)

# static softening of the mode in which both S atoms move outward by u
area = np.sqrt(3) / 2 * 0.318**2
M_mode = 2 * 32.06 * sc.atomic_mass
K_mode = M_mode * (w_ph * sc.e / sc.hbar)**2 / sc.e * 1e-18


def shift_meV(stiffness):
    return 1e3 * w_ph * (np.sqrt(1 - area * stiffness / K_mode) - 1)


var = np.dot(N, (D - Dbar)**2) / N.sum()
soft = np.dot(N, D * g_solve)
assert np.isclose(soft, N.sum() * (var + Dbar**2 / eps))

# room temperature, with the upper spin branch of Q as a third class
kT3 = kB * 300
m3, D3 = np.append(mass, mass[1]), np.append(D, D[1])
N3, edge3 = np.append(N, N[1]), np.array([0, offset, offset + spin_split])
mu3 = brentq(lambda m: np.dot(N3, kT3 * np.logaddexp(0, (m - edge3) / kT3))
             - density, -0.5, 0.5)
r3 = np.array([response_ratio(q, 0, kT3, m3[i], mu3 - edge3[i]) for i in range(3)])
g3 = screened(D3, N3 * r3, v2d(q))

# valley-dependent short-range kernels
reduced = N[0] * N[1] / N.sum()
F = np.array([[-0.03, 0.01], [0.01, 0.02]])
g_k = np.linalg.solve(np.eye(2) + (1e6 + F) * N[None, :], D)
comb = F[0, 0] + F[1, 1] - 2 * F[0, 1]
assert abs((g_k[0] - g_k[1]) * (1 + comb * reduced) / (D[0] - D[1]) - 1) < 1e-4
W = v2d(q) / eps
f_exchange = -W * np.sum(1 / flavours)
s1, s2 = 0.10, 0.13             # rms half-widths of K and Q charge, nm
f_profile = coul * quad(lambda z: 0.25 * (erf(z / s1 / np.sqrt(2))
                                          - erf(z / s2 / np.sqrt(2)))**2, -2, 2,
                        points=[0], epsabs=1e-12)[0]
f_direct = coul / np.sqrt(2 * np.pi) * (2 * np.hypot(s1, s2)
                                        - np.sqrt(2) * (s1 + s2))
assert np.isclose(f_profile, f_direct, rtol=1e-5)
gate, q0 = 1.0, 1e-6
v_gate = -coul * np.expm1(-2 * q0 * gate) / (2 * kappa * q0)

print("-- example: inputs")
print(f"masses K, Q: {mass[0]:.2f}, {mass[1]:.2f} m0; flavours {flavours[0]}, {flavours[1]}")
print(f"K-Q offset, Q spin splitting: {offset:.3f}, {spin_split:.3f} eV")
show("carrier density", density * 1e14, "cm^-2")
print(f"bare vertices K, Q: {D[0]:.1f}, {D[1]:.1f} eV/nm")
print(f"kappa {kappa:.1f}; r0 {r0:.1f} nm; q {q:.1f} nm^-1; phonon {w_ph:.3f} eV")
print("-- example: results")
print(f"DOS K, Q: {N[0]:.3f}, {N[1]:.3f} eV^-1 nm^-2; K share {N[0]/N.sum():.4f}")
print(f"filling depth K, Q: {depth[0]:.4f}, {depth[1]:.4f} eV")
print(f"densities K, Q: {n[0]*1e14:.3e}, {n[1]*1e14:.3e} cm^-2")
print(f"k_F K, Q: {k_F[0]:.3f}, {k_F[1]:.3f} nm^-1")
print(f"hbar v_F K, Q: {v_F[0]:.4f}, {v_F[1]:.4f} eV nm")
show("v(q)", v2d(q), "eV nm^2")
show("dielectric function of carriers", eps, "(dimensionless)")
show("DOS-weighted mean vertex", Dbar, "eV/nm")
show("screened mean vertex", Dbar / eps, "eV/nm")
print(f"screened vertices K, Q: {g[0]:.3f}, {g[1]:.3f} eV/nm")
print(f"perfect-screening limit K, Q: {g_limit[0]:.3f}, {g_limit[1]:.3f} eV/nm")
show("difference of screened vertices", g[0] - g[1], "eV/nm")
show("DOS-weighted rms deviation of D", np.sqrt(var), "eV/nm")
show("static phonon shift, screened", shift_meV(soft), "meV")
show("static phonon shift, unscreened", shift_meV(np.dot(N, D**2)), "meV")
print("-- neglected effects")
print(f"static response/DOS at q, 10 K, K, Q: {static[0]:.4f}, {static[1]:.4f}")
print(f"Q response/DOS at {q_big} nm^-1: {beyond:.4f}; formula {beyond_formula:.4f}")
print(f"phonon energy/(hbar v_F) K, Q: {w_ph/v_F[0]:.3f}, {w_ph/v_F[1]:.3f} nm^-1")
print(f"response/DOS at i*phonon energy K, Q: {dyn[0]:.3f}, {dyn[1]:.3f}")
print(f"vertices at i*phonon energy K, Q: {g_dyn[0]:.3f}, {g_dyn[1]:.3f} eV/nm")
print(f"same, bound with light-axis mass in all Q valleys ({m_light:.2f} m0): {g_axis[0][0]:.3f}, {g_axis[0][1]:.3f} eV/nm")
print(f"same, bound with heavy-axis mass in all Q valleys ({m_heavy:.2f} m0): {g_axis[1][0]:.3f}, {g_axis[1][1]:.3f} eV/nm")
show("q where plasma energy = phonon energy", q_pl, "nm^-1")
print(f"static vertices at 300 K, K, Q: {g3[0]:.3f}, {g3[1]:.3f} eV/nm")
show("upper Q branch share of response, 300 K", N3[2]*r3[2]/np.dot(N3, r3), "(fraction)")
show("difference factor, contact exchange with statically screened W", 1 / (1 + f_exchange * reduced), "(ratio)")
print(f"charge half-widths K, Q: {s1:.2f}, {s2:.2f} nm")
show("difference factor, charge profiles", 1 / (1 + f_profile * reduced), "(ratio)")
show("static q->0 dielectric function, gate at 1 nm", 1 + v_gate * N.sum(), "(dimensionless)")
show("one-sided gate field for this doping", coul * density / kappa, "V/nm")
print("all assertions hold")
```

Printed output:

```
-- chain test (hopping units, vertices per unit displacement)
bare vertex, valley 0: 2 (model)
bare vertex, valley pi: 0 (model)
DOS share of valley 0: 0.3532 (fraction)
chain dielectric function: 26.16 (dimensionless)
screened vertices, diagonalization: 1.3319, -0.6680
same, formula with Fermi-averaged D: 1.3319, -0.6681
same, formula with band-edge D: 1.3206, -0.6794
stiffness reduction, energy / formula with k-dependent D: 0.5318 / 0.5317
-- example: inputs
masses K, Q: 0.50, 0.70 m0; flavours 4, 6
K-Q offset, Q spin splitting: 0.100, 0.070 eV
carrier density: 1e+14 cm^-2
bare vertices K, Q: 50.0, 20.0 eV/nm
kappa 4.0; r0 4.0 nm; q 1.0 nm^-1; phonon 0.050 eV
-- example: results
DOS K, Q: 4.177, 8.772 eV^-1 nm^-2; K share 0.3226
filling depth K, Q: 0.1450, 0.0450 eV
densities K, Q: 6.056e+13, 3.944e+13 cm^-2
k_F K, Q: 1.379, 0.909 nm^-1
hbar v_F K, Q: 0.2102, 0.0989 eV nm
v(q): 1.131 eV nm^2
dielectric function of carriers: 15.65 (dimensionless)
DOS-weighted mean vertex: 29.68 eV/nm
screened mean vertex: 1.897 eV/nm
screened vertices K, Q: 22.219, -7.781 eV/nm
perfect-screening limit K, Q: 20.323, -9.677 eV/nm
difference of screened vertices: 30 eV/nm
DOS-weighted rms deviation of D: 14.02 eV/nm
static phonon shift, screened: -1.907 meV
static phonon shift, unscreened: -8.727 meV
-- neglected effects
static response/DOS at q, 10 K, K, Q: 1.0000, 1.0000
Q response/DOS at 2.5 nm^-1: 0.3136; formula 0.3135
phonon energy/(hbar v_F) K, Q: 0.238, 0.505 nm^-1
response/DOS at i*phonon energy K, Q: 0.754, 0.501
vertices at i*phonon energy K, Q: 20.894, -9.106 eV/nm
same, bound with light-axis mass in all Q valleys (0.55 m0): 21.139, -8.861 eV/nm
same, bound with heavy-axis mass in all Q valleys (0.89 m0): 20.578, -9.422 eV/nm
q where plasma energy = phonon energy: 0.008174 nm^-1
static vertices at 300 K, K, Q: 21.801, -8.199 eV/nm
upper Q branch share of response, 300 K: 0.1192 (fraction)
difference factor, contact exchange with statically screened W: 1.093 (ratio)
charge half-widths K, Q: 0.10, 0.13 nm
difference factor, charge profiles: 0.9467 (ratio)
static q->0 dielectric function, gate at 1 nm: 59.58 (dimensionless)
one-sided gate field for this doping: 4.524 V/nm
all assertions hold
```
